# The local exponent of wire resistance against width

## Problem

A straight metal wire has a rectangular cross-section of width $w$ and height $h=aw$. The aspect ratio $a$ is held fixed when the width is changed. The resistivity rises in narrow wires according to

$$\rho(w)=\rho_0\left(1+\frac{C\lambda}{w}\right),$$

where $\rho_0$ is the bulk resistivity, $\lambda$ is the bulk mean free path, and $C>0$ is a number. None of the three depends on $w$. Let $r(w)$ be the resistance per length, and define its local exponent by

$$n(w)=\frac{d\ln r}{d\ln w}=\frac{w}{r}\frac{dr}{dw}.$$

If $r$ were a pure power $w^m$, then $n$ would equal $m$ at every width. Find $n(w)$, its limits for wide and narrow wires, and its value at $w=C\lambda$.

## A tempting solution

The resistivity $\rho(w)$ is the effective one, resistance per length times the area $wh=aw^2$, so

$$r=\frac{\rho}{aw^2}=\frac{\rho_0}{a}\,w^{-2}(1+x),\qquad x=\frac{C\lambda}{w}.$$

Taking the logarithm gives

$$\ln r=\text{const}-2\ln w+\ln(1+x).$$

The size effect is a correction to the bulk resistivity, so one replaces $\ln(1+x)$ by $x$. Since $x\propto w^{-1}$, we have $dx/d\ln w=-x$, and therefore

$$n\approx-2-x=-2-\frac{C\lambda}{w}.$$

This is $-2$ for a wide wire and $-3$ at $w=C\lambda$. The value $-3$ looks right, because the size term in $r$ varies as $w^{-3}$. One concludes that the wire has reached its narrow regime at $w=C\lambda$.

## Where it fails

The result condemns itself one step further on. At $w=C\lambda/2$ it gives $n=-4$, and for still narrower wires it falls without bound. Yet $r$ is a sum of two positive terms,

$$r=B+S,\qquad B=\frac{\rho_0}{a}w^{-2},\qquad S=\frac{\rho_0C\lambda}{a}w^{-3}.$$

Because $w\,dB/dw=-2B$ and $w\,dS/dw=-3S$,

$$n=\frac{-2B-3S}{B+S}.$$

The exponent is a weighted mean of $-2$ and $-3$, with the two parts of the resistance as weights. It must lie between these numbers.

The fault is the replacement of $\ln(1+x)$ by $x$, which needs $x\ll1$. At $w=C\lambda$ we have $x=1$. What matters for the exponent is the derivative with respect to $x$: it is $1/(1+x)=1/2$ there, while the approximation uses $1$. The size effect is then no longer a small correction, since it doubles the resistivity.

## Correct solution

Keep the full logarithm. The chain rule gives

$$\frac{d\ln(1+x)}{d\ln w}=\frac{1}{1+x}\frac{dx}{d\ln w}=-\frac{x}{1+x}.$$

Write $w^*=C\lambda$, so that $x=w^*/w$. Multiplying numerator and denominator of the fraction by $w/w^*$ yields

$$\boxed{n(w)=-2-\frac{1}{1+w/w^*}}$$

For $w\gg w^*$ the fraction vanishes and $n\to-2$: the resistivity is constant and the area alone acts. For $w\ll w^*$ the fraction tends to one and $n\to-3$: the resistivity itself grows as $1/w$. At $w=w^*$ the fraction is $1/2$, so

$$n(w^*)=-\frac52.$$

In terms of the weighted mean, $B=S$ at this width, and the exponent is midway between its limits.

The passage is monotonic. With $u=w/w^*$ and $du/d\ln w=u$,

$$\frac{dn}{d\ln w}=\frac{u}{(1+u)^2}>0,$$

so $n$ becomes steadily more negative as the wire shrinks.

It is also slow. The exponent is $-2.1$ when $1/(1+u)=0.1$, which means $u=9$. It is $-2.9$ when $1/(1+u)=0.9$, which means $u=1/9$. Between these two points the width changes by a factor of 81.

**A finite change of width.** Compare the widths $w^*/s$ and $sw^*$, with $s>1$. Since $r\propto w^{-2}(1+w^*/w)$,

$$\frac{r(w^*/s)}{r(sw^*)}=\frac{s^2(1+s)}{s^{-2}(1+1/s)}=s^4\,\frac{s(1+s)}{s+1}=s^5.$$

The width ratio is $s^2$, and $s^5=(s^2)^{5/2}$. The mean exponent over any interval centred on $w^*$ in the logarithm of the width is therefore also $-5/2$.

**If the height is fixed instead.** Then $r=\rho/(wh)$ has one geometric power of $w$ fewer. If $C$ is still independent of $w$, every exponent above rises by one: the limits are $-1$ and $-2$, and the midpoint is $-3/2$. The condition fails for the diffuse walls treated below: with walls alone and $h=2\lambda$, the exponent is only $-1.64$ at $w=0.1\lambda$ and $-1.79$ at $w=0.01\lambda$.

**The figure of merit.** In the narrow limit

$$r\to\frac{C}{a}\,\frac{\rho_0\lambda}{w^3}.$$

At equal $C$, $a$ and $w$, metals in this limit are ranked by the product $\rho_0\lambda$. For free electrons of density $N$, mass $m$ and Fermi speed $v_F$, the bulk resistivity is $\rho_0=mv_F/(Ne^2\lambda)$. The product $\rho_0\lambda=mv_F/(Ne^2)$ then contains no scattering rate. At $w=w^*$ the bulk term still supplies half of the resistance, so $\rho_0$ must be considered as well as the product.

## Example: a platinum line

Take rough room-temperature values for platinum, $\rho_0=11\ \mu\Omega\,$cm and $\lambda=10$ nm, with $a=2$. The product is $\rho_0\lambda=1.1\times10^{-15}\ \Omega\,\mathrm m^2$.

For $C$, use the Mayadas–Shatzkes model of grain boundaries normal to the wire. The model assumes that boundaries a distance $D$ apart multiply the scattering rate by $1+\alpha/|\cos\theta|$, where $\theta$ is the angle between the electron's velocity and the wire axis and

$$\alpha=\frac{\lambda}{D}\frac{R_g}{1-R_g},$$

with $R_g$ the model's reflection parameter. It is best read as an angle-independent reflection probability: evenly spaced planes that reflect with probability $R_g$ at every angle give nearly the same resistivity (1.95 against 1.93 times $\rho_0$ for $D=\lambda$, $R_g=0.4$). For a thin barrier whose ratio of reflection to transmission grows as $1/\cos^2\theta$ from a normal-incidence value $R_g/(1-R_g)$, the effective $\alpha$ is twice as large for $D\lesssim\lambda$ and about 1.9 times as large for $D=10\lambda$ (at $R_g=0.4$). An electron's share of the conductivity is proportional to $\cos^2\theta$ times its relaxation time. With $c=|\cos\theta|$, and with $\int_0^1c^2\,dc=1/3$ for normalization,

$$\frac{\sigma}{\sigma_0}=3\int_0^1c^2\,\frac{c}{c+\alpha}\,dc\approx3\int_0^1(c^2-\alpha c)\,dc=1-\frac{3\alpha}{2}$$

to first order in $\alpha$. Hence $\rho/\rho_0\approx1+3\alpha/2$. Choose $D=w$, $R_g=0.4$ and walls that reflect specularly. Then $C=1.5\times0.4/0.6=1$ and $w^*=10$ nm.

Since $11\ \mu\Omega\,$cm is $110\ \Omega\,$nm, the resistance per length at 10 nm is

$$r=\frac{110\times2}{2\times10^2}\ \Omega/\mathrm{nm}=1.1\ \Omega/\mathrm{nm}=1100\ \Omega/\mu\mathrm m.$$

| $w$ (nm) | $\rho/\rho_0$ | $r$ ($\Omega/\mu$m) | $n$ |
|---|---|---|---|
| 90 | 1.11 | 7.5 | −2.10 |
| 40 | 1.25 | 43 | −2.20 |
| 20 | 1.50 | 206 | −2.33 |
| 10 | 2.00 | 1100 | −2.50 |
| 5 | 3.00 | 6600 | −2.67 |

From 20 nm to 5 nm the resistance per length rises by a factor of 32, as $s^5$ requires for $s=2$. A constant exponent of $-2$ would give 16, and $-3$ would give 64. With $C\lambda=10$ nm the exponent $-2.9$ would need $w=C\lambda/9=1.1$ nm, a few atomic spacings, where this description of a metal has no standing. Within its useful range the model approaches the cubic law without reaching it.

## What the linear law leaves out

**Higher orders in the grain-boundary model.** The linear law was derived for small $\alpha$, but $\alpha=2/3$ at 10 nm. Numerical quadrature of the full integral gives $\rho/\rho_0=1.93$ there instead of 2, and differentiating the resulting resistance numerically gives $n=-2.47$. At 5 nm the exponent is $-2.63$. For large $\alpha$ the integral tends to $3/(4\alpha)$, so $\rho/\rho_0\to4\alpha/3$. The limit $-3$ survives, with a prefactor $(4/3)/(3/2)=8/9$ of the linear one.

**Diffuse walls.** Suppose that an electron leaves a wall carrying no memory of the field. For velocity direction $\hat{\mathbf v}$, let $\mu$ be the magnitude of its component normal to a pair of walls a distance $d\gg\lambda$ apart. At depth $z$ from the wall behind it, the electron's current is reduced by the fraction $e^{-z/(\lambda\mu)}$. Averaged over depth, this is $\lambda\mu/d$. Weighting by $3\cos^2\theta$ and averaging over directions, with the wall normal as polar axis and $\cos^2\theta=(1-\mu^2)\cos^2\phi$, gives

$$\frac{3\lambda}{d}\cdot\frac12\int_0^1\mu(1-\mu^2)\,d\mu=\frac{3}{8}\frac{\lambda}{d}.$$

To first order the pairs at $d=w$ and $d=aw$ add, so the walls alone have $C=\tfrac38(1+1/a)=0.5625$. If this is simply added to the grain-boundary value, an approximation, then $C=1.56$, the midpoint moves to 15.6 nm, and $n=-2.61$ at 10 nm. The first-order wall term is itself too small here: for walls alone at 10 nm it gives $\rho/\rho_0=1.56$, whereas numerical averaging over all positions and directions in the rectangle gives 1.69. For $w\ll\lambda$ the same average keeps the limit $-3$, but with a coefficient near 0.65 in place of 0.56.

**A liner.** Let a non-conducting layer of thickness $t=1$ nm cover both side walls and the bottom, inside the outer dimensions $w$ and $aw$. The metal core measures $w-2t$ by $aw-t$, and its aspect ratio is no longer fixed. With the core width in the resistivity law,

$$n=-\frac{w}{w-2t}-\frac{aw}{aw-t}-\frac{C\lambda\,w}{(w-2t)(w-2t+C\lambda)}.$$

At $w=10$ nm the terms are $-1.25$, $-1.05$ and $-0.69$, which sum to $-3.00$ (for $\lambda=5$ and 3 nm the sum is $-2.78$ and $-2.64$, and with the outer width in the resistivity law it is $-2.80$). This is not the narrow limit of the size effect. Compared with the exponent $-2.5$ of the unlined wire, the two area terms contribute an extra $-0.30$ and the size term an extra $-0.19$, because the core is smaller than the outer dimensions (of the $-0.30$, the width gives $-0.25$ and the height $-0.05$). The resistance is 1.48 times that of the unlined wire. At 20 nm the factor is 1.18 and $n=-2.53$.

**Temperature.** Take $\rho_0$ proportional to absolute temperature and $\rho_0\lambda$ constant. Between 293 K and 373 K the bulk term grows by a factor 1.27 and the size term stays put. At 10 nm, where the terms were equal, $r$ rises by $(1.27+1)/2=1.14$ and $n$ becomes $-2.44$ in the linear law (with the full grain-boundary integral it goes from $-2.47$ to $-2.41$).

**Smaller effects at 10 nm.** A slow sinusoidal variation of the width by 1 nm rms along the wire, at fixed height, raises the mean $r$ by 2% if the grain length follows the local width, and by 1% if it stays at the mean width. Counting the transverse standing waves in a hard-walled rectangle, for a rough free-electron Fermi wavenumber of 10 nm$^{-1}$, gives 1545 conducting modes. The estimate from the area alone is 1592, so the deficit is 3%.

## Beside a real wire

The mean free path $\lambda$ of platinum is uncertain by a factor of two or more. The value 10 nm corresponds to conduction by a single free-electron sphere with $k_F\approx10.5$ nm$^{-1}$. Counting the d-hole sheets of the Fermi surface as well, with one $\lambda$ for all states, lowers $\rho_0\lambda$, and a rough estimate (nearest-neighbour d bands plus an s sphere, no spin–orbit coupling or s–d mixing, 0.3 to 0.6 holes per atom) puts $\lambda$ between 5 and 3 nm ($\lambda=3$ nm gives $n=-2.23$ at a width of 10 nm for $C=1$). That range is for hopping ratios $dd\sigma:dd\pi:dd\delta=-6:4:-1$; the ratios $-6:3.2:0$ lower it by about 0.4 nm, and a spin–orbit constant of 0.6 eV in a d band 7.5 eV wide raises it to about 6 to 3.7 nm. With $C=1$ held fixed, 5 nm and 20 nm give $n=-2.33$ and $-2.67$ at a width of 10 nm. The values of $R_g$ and $D/w$ are choices, and they depend on how a line is made. If the grain length did not shrink with the width, the grain-boundary term would be independent of $w$, and with specular walls the exponent would return to $-2$. That is a shift of $+0.5$ at 10 nm. Of the effects sized above that steepen the slope, the liner moves the exponent at 10 nm the most, by $-0.5$. A slope near $-3$ measured against the outer width of a lined wire is therefore not by itself evidence that $w\ll C\lambda$.
